# Born estimate of a dielectric's gap reduction and why eigenvalues miss it: a numerical check

```python
"""
Result under test: a dielectric (constant eps) around a cavity of radius R
lowers the fundamental gap of a compact, nonpolar solute by about
g0 = (1 - 1/eps)/R (atomic
units), while HOMO-LUMO eigenvalue gaps of semilocal and global hybrid
functionals in a self-consistent reaction field hardly change.
Q is the solute charge; g_l is the reaction coefficient of multipole l.
The solute is H3+, with H3(2+) and H3 as its ionised and reduced forms.
Its side and energies are for aug-cc-pVDZ and are not basis-set converged.
Energies are in hartree and lengths in bohr until printing.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, dft, fci, ao2mo, lib

EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10
R_ang, eps = 5.0, 4.0
R = R_ang / ANG


def coefficient(l, eps_, radius):
    return ((l + 1) * (eps_ - 1) / ((l + 1) * eps_ + l)
            / radius ** (2 * l + 1))


g0 = (1 - 1 / eps) / R

# Born energy from the electrostatic field energy outside the cavity.
for charge in (1.0, 2.0):
    vacuum = quad(lambda r: charge**2 / (2 * r**2), R, np.inf)[0]
    medium = quad(lambda r: charge**2 / (2 * eps * r**2), R, np.inf)[0]
    assert abs(medium - vacuum + g0 * charge**2 / 2) < 1e-8


def radial_potential(l, eps_out):
    """Finite-volume Poisson solution for a shell source inside the cavity."""
    h, n = 0.002, 4000
    faces = R * np.exp(h * np.arange(-n, n + 1))
    r = np.sqrt(faces[:-1] * faces[1:])
    e = np.where(np.arange(2 * n) < n, 1.0, eps_out)
    link = faces[1:-1] * 2 / (1 / e[:-1] + 1 / e[1:]) / h
    diagonal = l * (l + 1) * r * e * h
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += faces[0] * l / (1 + l * h / 2)
    diagonal[-1] += faces[-1] * eps_out * (l + 1) / (1 + (l + 1) * h / 2)
    bands = np.zeros((3, 2 * n))
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    source = np.zeros(2 * n)
    index = n - 350
    source[index] = 2 * l + 1
    return r[index], solve_banded((1, 1), bands, source)[index]


for l in range(3):
    a, phi_medium = radial_potential(l, eps)
    phi_vacuum = radial_potential(l, 1.0)[1]
    expected = -coefficient(l, eps, R) * a ** (2 * l)
    assert abs((phi_medium - phi_vacuum) / expected - 1) < 1e-3


def molecule(side, charge=1):
    rho = side / np.sqrt(3)
    angles = 2 * np.pi * np.arange(3) / 3
    atoms = [["H", (rho * np.cos(t), rho * np.sin(t), 0.0)] for t in angles]
    return gto.M(atom=atoms, unit="Bohr", basis="aug-cc-pvdz",
                 charge=charge, spin=(3 - charge) % 2, verbose=0)


def full_ci(mol, orbitals, nelec):
    """Energy and atomic-orbital density matrix of the lowest state."""
    h1 = orbitals.T @ scf.hf.get_hcore(mol) @ orbitals
    if sum(nelec) == 1:
        values, vectors = eigh(h1)
        c = orbitals @ vectors[:, 0]
        return values[0] + mol.energy_nuc(), np.outer(c, c)
    norb = orbitals.shape[1]
    solver = fci.direct_spin1.FCI()
    solver.max_cycle = 300
    energy, vector = solver.kernel(h1, ao2mo.kernel(mol, orbitals), norb,
                                   nelec, ecore=mol.energy_nuc())
    assert np.all(solver.converged)
    density = solver.make_rdm1(vector, norb, nelec)
    return energy, orbitals @ density @ orbitals.T


def energy_of_side(side):
    mol = molecule(side)
    return full_ci(mol, scf.RHF(mol).run().mo_coeff, (1, 1))[0]


side = minimize_scalar(energy_of_side, bounds=(1.4, 2.0), method="bounded",
                       options={"xatol": 1e-3}).x
mol = molecule(side)
nao = mol.nao

# Monopole, dipole and traceless quadrupole operators about the centre.
rr = mol.intor("int1e_rr").reshape(3, 3, nao, nao)
trace = np.einsum("iipq->pq", rr)
quadrupole = rr - np.einsum("ij,pq->ijpq", np.eye(3), trace) / 3
operators = np.concatenate([mol.intor("int1e_ovlp")[None],
                            mol.intor("int1e_r"),
                            quadrupole.reshape(9, nao, nao)])
xyz, z = mol.atom_coords(), mol.atom_charges()
nuclear_rr = np.einsum("a,ai,aj->ij", z, xyz, xyz)
nuclear_quad = nuclear_rr - np.eye(3) * np.trace(nuclear_rr) / 3
nuclear = np.concatenate([[z.sum()], z @ xyz, nuclear_quad.ravel()])
weights = np.array([coefficient(0, eps, R)] + [coefficient(1, eps, R)] * 3
                   + [1.5 * coefficient(2, eps, R)] * 9)


def moments(density):
    return nuclear - np.einsum("kpq,qp->k", operators, density)


def reaction_energy(density):
    return -0.5 * np.sum(weights * moments(density) ** 2)


# Full CI reference for three charge states, medium to first order.
orbitals = scf.RHF(mol).run().mo_coeff
states = {2: full_ci(mol, orbitals, (1, 0)),
          1: full_ci(mol, orbitals, (1, 1)),
          0: full_ci(mol, orbitals, (2, 1))}
gas = {q: s[0] for q, s in states.items()}
wet = {q: s[0] + reaction_energy(s[1]) for q, s in states.items()}


def removal(e):
    return e[2] - e[1]


def affinity(e):
    return e[1] - e[0]


gap_gas = removal(gas) - affinity(gas)
gap_wet = removal(wet) - affinity(wet)
ci_reduction = gap_gas - gap_wet
assert affinity(gas) > 0
assert abs(ci_reduction / g0 - 1) < 0.10

grids = dft.gen_grid.Grids(mol)
grids.level = 2
grids.build()
ao = dft.numint.eval_ao(mol, grids.coords)
rho_neutral = np.einsum("gp,pq,gq->g", ao, states[0][1], ao, optimize=True)
outside = np.linalg.norm(grids.coords, axis=1) > R
leak = np.sum((grids.weights * rho_neutral)[outside])
assert abs(np.sum(grids.weights * rho_neutral) - 3) < 0.01
assert leak < 0.05


def kohn_sham(xc, charge=1, in_medium=False, screened=0.0, occupation=None):
    """SCF with reaction field; screened = fraction of reaction exchange."""
    system = mol if charge == 1 else molecule(side, charge)
    mf = dft.RKS(system) if charge == 1 else dft.UKS(system)
    mf.xc, mf.grids, mf.conv_tol, mf.max_cycle = xc, grids, 1e-10, 100
    original = mf.get_veff

    def veff(mol_=None, dm=None, *args, **kwargs):
        if dm is None:
            dm = mf.make_rdm1()
        v = original(system, dm)
        p = np.asarray(dm)
        total = p if p.ndim == 2 else p.sum(axis=0)
        extra = np.einsum("k,k,kpq->pq", weights, moments(total), operators)
        energy = reaction_energy(total)
        if screened:
            exchange = screened * 0.5 * sum(
                w * o @ total @ o for w, o in zip(weights, operators))
            extra = extra + exchange
            energy += 0.5 * np.sum(exchange * total)
        return lib.tag_array(np.asarray(v) + extra, ecoul=v.ecoul + energy,
                             exc=v.exc, vj=v.vj, vk=getattr(v, "vk", None))

    if in_medium:
        mf.get_veff = veff
    if occupation is not None:
        def fractional(mo_energy=None, mo_coeff=None):
            occ = np.zeros(nao)
            occ[0] = occupation
            return occ
        mf.get_occ = fractional
    mf.kernel()
    assert mf.converged
    return mf


def levels(mf):
    return mf.mo_energy[0], mf.mo_energy[1]


results = {}
for name, xc in (("PBE", "pbe,pbe"), ("PBE0", "pbe0"), ("HF", "hf")):
    dry, solvated = kohn_sham(xc), kohn_sham(xc, in_medium=True)
    results[name] = (dry, solvated)
    (h_dry, l_dry), (h_wet, l_wet) = levels(dry), levels(solvated)
    assert abs((l_wet - h_wet) - (l_dry - h_dry)) < 0.02 * g0
    assert abs((h_wet - h_dry) / g0 - 1) < 0.02
    assert abs((l_wet - l_dry) / g0 - 1) < 0.02

# Total-energy differences do contain the Born term, with the same functional.
ion_shift = {}
for name, xc in (("PBE", "pbe,pbe"), ("PBE0", "pbe0")):
    ion_dry = kohn_sham(xc, charge=2)
    ion_wet = kohn_sham(xc, charge=2, in_medium=True)
    dry, solvated = results[name]
    ion_shift[name] = ((ion_wet.e_tot - solvated.e_tot)
                       - (ion_dry.e_tot - dry.e_tot))
    assert abs(ion_shift[name] / (-1.5 * g0) - 1) < 0.03
    # The common eigenvalue shift is proportional to the solute charge.
    shift = ion_wet.mo_energy[0][0] - ion_dry.mo_energy[0][0]
    assert abs(shift / (2 * g0) - 1) < 0.03

# The HOMO eigenvalue in the medium is the slope of the total energy.
step = 0.02
e_full = results["PBE"][1].e_tot
e_one = kohn_sham("pbe,pbe", in_medium=True, occupation=2 - step).e_tot
e_two = kohn_sham("pbe,pbe", in_medium=True, occupation=2 - 2 * step).e_tot
slope = (3 * e_full - 4 * e_one + e_two) / (2 * step)
pbe_homo = levels(results["PBE"][1])[0]
assert abs(slope - pbe_homo) < 5e-4

# Reaction interaction inside exchange: full strength and one quarter.
screened_result = {}
for name, xc, fraction in (("HF", "hf", 1.0), ("PBE0", "pbe0", 0.25)):
    screened_mf = kohn_sham(xc, in_medium=True, screened=fraction)
    h_dry, l_dry = levels(results[name][0])
    h_scr, l_scr = levels(screened_mf)
    reduction = (l_dry - h_dry) - (l_scr - h_scr)
    screened_result[name] = (reduction, h_scr - h_dry, l_scr - l_dry)
    assert abs(reduction / g0 - fraction) < 0.05


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("cavity radius R", R_ang, "Angstrom", 1)
show("dielectric constant eps", eps, "", 1)
show("optimised H-H side of H3+, aug-cc-pVDZ", side * ANG, "Angstrom")
show("Born gap reduction g0", g0 * EV)
show("Born gap reduction g0 (second unit)", g0, "hartree", 5)
show("half of g0", g0 * EV / 2)
show("full CI removal energy, gas", removal(gas) * EV)
show("full CI affinity, gas", affinity(gas) * EV)
show("full CI gap, gas", gap_gas * EV)
show("full CI removal energy, medium", removal(wet) * EV)
show("full CI affinity, medium", affinity(wet) * EV)
show("full CI gap, medium", gap_wet * EV)
show("full CI gap reduction, l=0,1,2", ci_reduction * EV)
show("part of it beyond the monopole", (ci_reduction - g0) * EV)
show("dipole of H3 state", np.linalg.norm(moments(states[0][1])[1:4]),
     "e bohr")
show("H3 electrons outside cavity, coarse-grid estimate", leak, "electrons", 5)
for name, (dry, solvated) in results.items():
    (h_dry, l_dry), (h_wet, l_wet) = levels(dry), levels(solvated)
    show(f"{name} eigenvalue gap, gas", (l_dry - h_dry) * EV)
    show(f"{name} eigenvalue gap, medium", (l_wet - h_wet) * EV)
    show(f"{name} gap reduction",
         ((l_dry - h_dry) - (l_wet - h_wet)) * EV, digits=4)
    show(f"{name} HOMO shift", (h_wet - h_dry) * EV)
    show(f"{name} LUMO shift", (l_wet - l_dry) * EV)
for name, value in ion_shift.items():
    show(f"{name} total-energy removal shift", value * EV)
show("Born removal shift for Q=1", -1.5 * g0 * EV)
show("PBE slope dE/dN in medium", slope * EV)
show("PBE HOMO in medium", pbe_homo * EV)
for name, (reduction, h_shift, l_shift) in screened_result.items():
    show(f"{name} + reaction exchange, gap reduction", reduction * EV)
    show(f"{name} + reaction exchange, HOMO shift", h_shift * EV)
    show(f"{name} + reaction exchange, LUMO shift", l_shift * EV)
for radius in (4.0, 6.0):
    show(f"Born reduction, R={radius:.0f} Angstrom, eps=4",
         (1 - 1 / eps) * ANG / radius * EV)
for constant in (2.0, 80.0):
    show(f"Born reduction, R=5 Angstrom, eps={constant:.0f}",
         (1 - 1 / constant) / R * EV)
print("success")
```

Running it gives:

```
cavity radius R: 5.0 Angstrom
dielectric constant eps: 4.0
optimised H-H side of H3+, aug-cc-pVDZ: 0.901 Angstrom
Born gap reduction g0: 2.160 eV
Born gap reduction g0 (second unit): 0.07938 hartree
half of g0: 1.080 eV
full CI removal energy, gas: 32.828 eV
full CI affinity, gas: 6.006 eV
full CI gap, gas: 26.822 eV
full CI removal energy, medium: 29.588 eV
full CI affinity, medium: 4.929 eV
full CI gap, medium: 24.660 eV
full CI gap reduction, l=0,1,2: 2.162 eV
part of it beyond the monopole: 0.002 eV
dipole of H3 state: 0.228 e bohr
H3 electrons outside cavity, coarse-grid estimate: 0.00379 electrons
PBE eigenvalue gap, gas: 16.070 eV
PBE eigenvalue gap, medium: 16.070 eV
PBE gap reduction: -0.0002 eV
PBE HOMO shift: 2.160 eV
PBE LUMO shift: 2.160 eV
PBE0 eigenvalue gap, gas: 18.955 eV
PBE0 eigenvalue gap, medium: 18.955 eV
PBE0 gap reduction: -0.0003 eV
PBE0 HOMO shift: 2.160 eV
PBE0 LUMO shift: 2.160 eV
HF eigenvalue gap, gas: 26.759 eV
HF eigenvalue gap, medium: 26.759 eV
HF gap reduction: -0.0005 eV
HF HOMO shift: 2.160 eV
HF LUMO shift: 2.161 eV
PBE total-energy removal shift: -3.240 eV
PBE0 total-energy removal shift: -3.240 eV
Born removal shift for Q=1: -3.240 eV
PBE slope dE/dN in medium: -24.023 eV
PBE HOMO in medium: -24.023 eV
HF + reaction exchange, gap reduction: 2.146 eV
HF + reaction exchange, HOMO shift: 4.320 eV
HF + reaction exchange, LUMO shift: 2.174 eV
PBE0 + reaction exchange, gap reduction: 0.536 eV
PBE0 + reaction exchange, HOMO shift: 2.700 eV
PBE0 + reaction exchange, LUMO shift: 2.164 eV
Born reduction, R=4 Angstrom, eps=4: 2.700 eV
Born reduction, R=6 Angstrom, eps=4: 1.800 eV
Born reduction, R=5 Angstrom, eps=2: 1.440 eV
Born reduction, R=5 Angstrom, eps=80: 2.844 eV
success
```
